# Area Scaling of the Weibull Breakdown Field in Ferroelectric Capacitors: test program

```python
"""
Area scaling of the breakdown field of a ferroelectric capacitor.
Result under test: if small capacitors survive a field E with probability
exp(-(E/E1)**b), and a capacitor N times larger fails at its weakest part,
with independent and identical parts, its characteristic field is
E2 = E1 * N**(-1/b), with the same shape b.
E1, E2: fields at which a fraction 1 - 1/e has failed (MV/cm).
Also sized: edge failure, correlated parts, threshold field, time under stress.
"""
import numpy as np
from scipy.constants import Julian_year
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri
from scipy.stats import weibull_min

rng = np.random.default_rng(12345)

# Inputs: fields and thickness are rough values for a thin hafnium zirconium
# oxide film. The shape and the life exponent are illustrative: together they
# give a Weibull shape in time of shape / (life_exponent + 1) = 0.32, which
# means many early failures, not wear-out (shape in time near 1 or above).
shape = 10.0
field_small = 4.0            # MV/cm
thickness = 10.0             # nm
side_small, side_large = 10.0, 100.0   # micrometres
drive_field = 2.0            # MV/cm
coercive_field = 1.0         # MV/cm
threshold = 2.0              # MV/cm, trial value
life_exponent = 30.0         # trial value: life varies as field**(-exponent)
ramp_rate = 1.0              # MV/cm per second
years = 10.0
leakage = 1.0                # A/cm2 just before breakdown, pessimistic
series_resistance = 100.0    # ohm

area_small, area_large = side_small**2, side_large**2
area_ratio = area_large / area_small
parts = int(round(area_ratio))
factor = area_ratio ** (-1 / shape)
field_large = field_small * factor
fail_level = 1 - np.exp(-1)


def survival_small(field):
    return weibull_min.sf(field, shape, scale=field_small)


def characteristic_field(survival):
    """Field at which the survival probability has fallen to 1/e."""
    return brentq(lambda e: survival(e) - np.exp(-1), 0.5, 5.0, xtol=1e-12)


def fitted_shape(sample):
    """Maximum-likelihood Weibull shape for zero threshold."""
    x = sample / sample.max()
    logs = np.log(x)

    def condition(k):
        weights = x**k
        return (weights * logs).sum() / weights.sum() - 1 / k - logs.mean()
    return brentq(condition, 1.0, 50.0)


def drop(field):
    return 100 * (1 - field / field_small)


# Weakest-link simulation: draw the parts, keep the weakest of each group
strengths = field_small * rng.weibull(shape, size=(20000, parts))
weakest = strengths.min(axis=1)
sim_small = np.quantile(strengths, fail_level)
sim_large = np.quantile(weakest, fail_level)
sim_shape = fitted_shape(weakest)
# Sampling error of the ratio is about 0.001, of the shape about 0.06
assert abs(sim_large / sim_small - factor) < 0.005
assert abs(sim_shape - shape) < 0.3

# Poisson-scattered weak spots whose density grows as field**shape
top_field = 1.4 * field_small


def spot_sample(relative_area, count=20000):
    mean_spots = relative_area * (top_field / field_small) ** shape
    numbers = rng.poisson(mean_spots, count)
    assert numbers.min() > 0
    spots = top_field * rng.random(numbers.sum()) ** (1 / shape)
    starts = np.concatenate(([0], np.cumsum(numbers)[:-1]))
    return np.minimum.reduceat(spots, starts)


spot_area_ratio = 2.5
spots_one, spots_more = spot_sample(1.0), spot_sample(spot_area_ratio)
spot_field_one = np.quantile(spots_one, fail_level)
spot_ratio = np.quantile(spots_more, fail_level) / spot_field_one
spot_prediction = spot_area_ratio ** (-1 / shape)
spot_shape = fitted_shape(spots_more)
assert abs(spot_field_one / field_small - 1) < 0.006
assert abs(spot_ratio - spot_prediction) < 0.007
assert abs(spot_shape - shape) < 0.3

# Characteristic field from the product of survival probabilities
root_large = characteristic_field(lambda e: survival_small(e) ** parts)
assert abs(root_large - field_large) < 1e-8

# Mean fields by quadrature of the survival probability
mean_small = quad(survival_small, 0, 8)[0]
mean_large = quad(lambda e: survival_small(e) ** parts, 0, 8)[0]
assert abs(mean_large / mean_small - factor) < 1e-7

# Tail of the small capacitors that fixes the large one's characteristic field
# (a small failed fraction p of large ones depends on the level near p / parts)
tail = np.mean(strengths < field_large)
tail_formula = -np.expm1(-1 / area_ratio)
assert abs(tail - tail_formula) < 5e-4
needed = 10 / tail_formula

# Failures on a ramp that stops at the drive field
fail_small = 1 - survival_small(drive_field)
fail_large = 1 - survival_small(drive_field) ** parts
assert abs(np.mean(weakest < drive_field) - fail_large) < 0.012

# Area ratio that halves the characteristic field
halving = brentq(lambda n: characteristic_field(
    lambda e: survival_small(e) ** n) - field_small / 2, 2, 1e5)
assert abs(halving / 2**shape - 1) < 1e-6

# Edge failure: independent edge segments instead of area elements
perimeter_ratio = side_large / side_small
edge_field = characteristic_field(
    lambda e: survival_small(e) ** perimeter_ratio)
assert abs(edge_field / field_small
           - perimeter_ratio ** (-1 / shape)) < 1e-8

# Correlated parts: a shared Gaussian factor, each part still Weibull
shared = np.linspace(-8, 8, 4001)
weight = np.exp(-shared**2 / 2)
weight /= weight.sum()


def correlated_field(correlation, number):
    def survival(e):
        z = ndtri(weibull_min.cdf(e, shape, scale=field_small))
        inner = (np.sqrt(correlation) * shared - z) / np.sqrt(1 - correlation)
        return np.sum(weight * ndtr(inner) ** number)
    return characteristic_field(survival)


assert abs(correlated_field(0.5, 1) - field_small) < 1e-6
assert abs(correlated_field(0.0, parts) - field_large) < 1e-6
corr_low = correlated_field(0.2, parts)
corr_high = correlated_field(0.5, parts)
assert field_large < corr_low < corr_high < field_small

# Threshold field, with the Weibull-plot slope at E1 kept equal to the shape
threshold_shape = shape * (1 - threshold / field_small)


def threshold_hazard(e):
    excess = max(e - threshold, 0.0) / (field_small - threshold)
    return excess**threshold_shape


step = 1e-4
slope = (np.log(threshold_hazard(field_small * np.exp(step)))
         - np.log(threshold_hazard(field_small * np.exp(-step)))) / (2 * step)
assert abs(slope - shape) < 1e-4
threshold_field = characteristic_field(
    lambda e: np.exp(-parts * threshold_hazard(e)))
threshold_formula = threshold + (field_small - threshold) * area_ratio ** (
    -1 / threshold_shape)
assert abs(threshold_field - threshold_formula) < 1e-8
assert threshold_field > field_large

# Damage accumulated along a ramp, integrated numerically
ramp_fields = np.linspace(0, 6, 60001)


def ramp_damage(rate):
    return cumulative_trapezoid(ramp_fields**life_exponent,
                                ramp_fields / rate, initial=0)


dose = np.interp(field_large, ramp_fields, ramp_damage(ramp_rate))
slow_field = np.interp(dose, ramp_damage(ramp_rate / 10), ramp_fields)
assert abs(slow_field / field_large
           - 10 ** (-1 / (life_exponent + 1))) < 1e-4
hold_time = years * Julian_year
hold_field = (dose / hold_time) ** (1 / life_exponent)
hold_formula = (field_large ** (life_exponent + 1)
                / ((life_exponent + 1) * ramp_rate * hold_time)
                ) ** (1 / life_exponent)
assert abs(hold_field / hold_formula - 1) < 1e-4

# One MV/cm across one nm is 0.1 V; one square micrometre is 1e-8 cm2
volt_small = 0.1 * field_small * thickness
volt_large = 0.1 * field_large * thickness
lost_voltage = leakage * area_large * 1e-8 * series_resistance

print(f"Weibull shape: {shape:.0f}")
print(f"film thickness: {thickness:.0f} nm")
print(f"sides: {side_small:.0f} and {side_large:.0f} um")
print(f"areas: {area_small:.0f} and {area_large:.0f} um2")
print(f"area ratio: {area_ratio:.0f}")
print(f"rough coercive field: {coercive_field:.1f} MV/cm")
print(f"failed fraction at characteristic field: {fail_level:.5f}")
print(f"field factor: {factor:.5f}")
print(f"characteristic field, small: {field_small:.3f} MV/cm")
print(f"characteristic field, large: {field_large:.3f} MV/cm")
print(f"fall of characteristic field: {drop(field_large):.2f} %")
print(f"rise if area shrinks by same ratio: {100*(1/factor-1):.1f} %")
print(f"breakdown voltages: {volt_small:.2f} and {volt_large:.2f} V")
print(f"mean fields: {mean_small:.3f} and {mean_large:.3f} MV/cm")
print(f"simulated field factor: {sim_large/sim_small:.4f}")
print(f"simulated shape, large: {sim_shape:.2f}")
print(f"weak-spot test, area ratio: {spot_area_ratio:.1f}")
print(f"weak-spot factor, simulated: {spot_ratio:.4f}")
print(f"weak-spot factor, formula: {spot_prediction:.4f}")
print(f"weak-spot shape, simulated: {spot_shape:.2f}")
print(f"small ones failed at large's field: {100*tail_formula:.3f} %")
print(f"small ones to test for 10 such failures: {needed:.0f}")
print(f"drive field: {drive_field:.1f} MV/cm")
print(f"failed on ramp to drive field, small: {100*fail_small:.4f} %")
print(f"failed on ramp to drive field, large: {100*fail_large:.2f} %")
print(f"area ratio that halves the field: {halving:.0f}")
for other in (8.0, 12.0):
    other_field = characteristic_field(lambda e: weibull_min.sf(
        e, other, scale=field_small) ** parts)
    print(f"fall for shape {other:.0f}: {drop(other_field):.1f} %")
print(f"perimeter ratio: {perimeter_ratio:.0f}")
print(f"edge failure, field: {edge_field:.3f} MV/cm")
print(f"edge failure, fall: {drop(edge_field):.1f} %")
print(f"fall, Gaussian correlation 0.2: {drop(corr_low):.1f} %")
print(f"fall, Gaussian correlation 0.5: {drop(corr_high):.1f} %")
print(f"trial threshold: {threshold:.1f} MV/cm")
print(f"shape above threshold: {threshold_shape:.1f}")
print(f"threshold case, field: {threshold_field:.3f} MV/cm")
print(f"threshold case, fall: {drop(threshold_field):.1f} %")
print(f"trial life exponent: {life_exponent:.0f}")
print(f"ramp rate: {ramp_rate:.1f} MV/cm/s")
print(f"large, ten times slower ramp: {slow_field:.3f} MV/cm")
print(f"fall from slower ramp: {100*(1-slow_field/field_large):.1f} %")
print(f"hold time: {years:.0f} years = {hold_time:.3e} s")
print(f"large, constant field for that life: {hold_field:.2f} MV/cm")
print(f"hold field / ramp field: {hold_field/field_large:.3f}")
print(f"trial leakage: {leakage:.1f} A/cm2")
print(f"series resistance: {series_resistance:.0f} ohm")
print(f"voltage lost in series, large: {lost_voltage:.3f} V")
print(f"lost share of voltage: {100*lost_voltage/volt_large:.2f} %")
print("every check passed")
```

Printed output:

```
Weibull shape: 10
film thickness: 10 nm
sides: 10 and 100 um
areas: 100 and 10000 um2
area ratio: 100
rough coercive field: 1.0 MV/cm
failed fraction at characteristic field: 0.63212
field factor: 0.63096
characteristic field, small: 4.000 MV/cm
characteristic field, large: 2.524 MV/cm
fall of characteristic field: 36.90 %
rise if area shrinks by same ratio: 58.5 %
breakdown voltages: 4.00 and 2.52 V
mean fields: 3.805 and 2.401 MV/cm
simulated field factor: 0.6309
simulated shape, large: 9.93
weak-spot test, area ratio: 2.5
weak-spot factor, simulated: 0.9117
weak-spot factor, formula: 0.9124
weak-spot shape, simulated: 9.98
small ones failed at large's field: 0.995 %
small ones to test for 10 such failures: 1005
drive field: 2.0 MV/cm
failed on ramp to drive field, small: 0.0976 %
failed on ramp to drive field, large: 9.30 %
area ratio that halves the field: 1024
fall for shape 8: 43.8 %
fall for shape 12: 31.9 %
perimeter ratio: 10
edge failure, field: 3.177 MV/cm
edge failure, fall: 20.6 %
fall, Gaussian correlation 0.2: 31.9 %
fall, Gaussian correlation 0.5: 23.6 %
trial threshold: 2.0 MV/cm
shape above threshold: 5.0
threshold case, field: 2.796 MV/cm
threshold case, fall: 30.1 %
trial life exponent: 30
ramp rate: 1.0 MV/cm/s
large, ten times slower ramp: 2.343 MV/cm
fall from slower ramp: 7.2 %
hold time: 10 years = 3.156e+08 s
large, constant field for that life: 1.21 MV/cm
hold field / ramp field: 0.479
trial leakage: 1.0 A/cm2
series resistance: 100 ohm
voltage lost in series, large: 0.010 V
lost share of voltage: 0.40 %
every check passed
```
